# Orbital–projector overlaps from radial tables and the range of nonlocal matrices: verification in Python

```python
"""Two-centre overlaps of localized orbitals with pseudopotential projectors.

Result under test (atomic units, real spherical harmonics Y_lm):
  S(R) = int phi(r) chi(r-R) d3r = sum_lm G * S_l(R) * Y_lm(R/|R|)
  S_l(R) = 4 pi (-1)^((l1-l2-l)/2) int k^2 j_l(kR) f1(k) f2(k) dk
  f(k)   = sqrt(2/pi) int r^2 j_l(kr) radial(r) dr
G is the integral of three real harmonics; R runs from orbital to projector.
The separable operator sum |chi> eps <chi| couples two orbitals only if one
projector centre overlaps both, so their distance is below
2*(orbital radius + projector radius).
Model radial functions: N r^l (1 - r^2/cut^2)^3 inside cut, zero outside.
"""
from functools import lru_cache
from math import factorial, pi, sqrt
import numpy as np
from scipy.interpolate import CubicSpline
from scipy.special import lpmv, spherical_jn

R_ORB, R_PROJ = 5.0, 2.0            # cutoff radii, bohr
EPS_S, EPS_P = 2.0, -1.0            # projector energies, hartree
DK, NK = 0.1, 800                   # uniform k grid, 1/bohr
K = DK * np.arange(1, NK + 1)       # k = 0 contributes nothing


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


def harmonics(lmax, v):
    """Real Y_lm of the directions of v (n,3); row index l*l+l+m."""
    v = np.atleast_2d(np.asarray(v, float))
    r = np.linalg.norm(v, axis=1)
    c = np.where(r > 0, v[:, 2] / np.where(r > 0, r, 1.0), 1.0)
    c = np.clip(c, -1.0, 1.0)
    az = np.arctan2(v[:, 1], v[:, 0])
    rows = []
    for l in range(lmax + 1):
        for m in range(-l, l + 1):
            q = abs(m)
            norm = sqrt((2*l + 1) / (4*pi) * factorial(l - q) / factorial(l + q))
            y = (-1)**q * norm * lpmv(q, l, c)
            if m > 0:
                y = y * sqrt(2) * np.cos(q * az)
            elif m < 0:
                y = y * sqrt(2) * np.sin(q * az)
            rows.append(y)
    return np.array(rows)


def sphere(nt, nphi):
    c, w = gauss(-1, 1, nt)
    az = 2 * pi * np.arange(nphi) / nphi
    cc, aa = np.meshgrid(c, az, indexing="ij")
    s = np.sqrt(1 - cc**2)
    pts = np.stack([s*np.cos(aa), s*np.sin(aa), cc], axis=-1).reshape(-1, 3)
    return pts, np.repeat(w, nphi) * 2 * pi / nphi


def shape(l, cut, r):
    return r**l * np.maximum(0.0, 1 - (r / cut)**2)**3


@lru_cache(None)
def norm_factor(l, cut):
    r, w = gauss(0, cut, 40)
    return 1 / sqrt(np.sum(w * r**2 * shape(l, cut, r)**2))


def radial(l, cut, r):
    return norm_factor(l, cut) * shape(l, cut, r)


@lru_cache(None)
def transform(l, cut):
    r, w = gauss(0, cut, 280)
    return sqrt(2/pi) * spherical_jn(l, np.outer(K, r)) @ (
        w * r**2 * radial(l, cut, r))


def s_radial(l1, c1, l2, c2, l, R, stride=1):
    """Radial function S_l(R); stride > 1 coarsens the k grid."""
    pick = slice(stride - 1, None, stride)
    k = K[pick]
    weight = k**2 * transform(l1, c1)[pick] * transform(l2, c2)[pick]
    sign = 1 if ((l1 - l2 - l) // 2) % 2 == 0 else -1
    bessel = spherical_jn(l, np.outer(np.atleast_1d(R), k))
    return 4 * pi * sign * stride * DK * (bessel @ weight)


ang, wang = sphere(12, 24)
Y4 = harmonics(4, ang)
GAUNT = np.einsum("ap,bp,cp,p->abc", Y4[:9], Y4[:9], Y4, wang, optimize=True)


def block(l):
    return slice(l*l, (l + 1)**2)


def overlap(lmax, c1, c2, vec):
    """All overlaps with l1,l2 <= lmax from radial functions and G."""
    vec = np.asarray(vec, float)
    R = np.linalg.norm(vec)
    y = harmonics(2 * lmax, vec)[:, 0]
    out = np.zeros(((lmax + 1)**2,) * 2)
    for l1 in range(lmax + 1):
        for l2 in range(lmax + 1):
            for l in range(abs(l1 - l2), l1 + l2 + 1, 2):
                g = GAUNT[block(l1), block(l2), block(l)] @ y[block(l)]
                out[block(l1), block(l2)] += g * s_radial(l1, c1, l2, c2, l, R)[0]
    return out


def direct_overlap(vec):
    """Real-space 3D quadrature over the projector ball, l1,l2 <= 2."""
    r, wr = gauss(0, R_PROJ, 60)
    u, wu = sphere(60, 120)
    yu = harmonics(2, u)
    out = np.zeros((9, 9))
    for ri, wi in zip(r, wr):
        pts = ri * u + vec
        dist = np.linalg.norm(pts, axis=1)
        phi, chi = harmonics(2, pts), yu.copy()
        for l in range(3):
            phi[block(l)] *= radial(l, R_ORB, dist)
            chi[block(l)] *= radial(l, R_PROJ, ri)
        out += (phi * (wu * wi * ri**2)) @ chi.T
    return out


def two_centre_ss(R):
    """s-s overlap by integration over both distances, for R > R_ORB."""
    r1, w1 = gauss(R - R_PROJ, R_ORB, 40)
    total = 0.0
    for a, w in zip(r1, w1):
        r2, w2 = gauss(R - a, R_PROJ, 40)
        inner = np.sum(w2 * r2 * radial(0, R_PROJ, r2))
        total += w * a * radial(0, R_ORB, a) * inner
    return total / (2 * R)


reach = R_ORB + R_PROJ
print(f"orbital radius {R_ORB:.1f} bohr, projector radius {R_PROJ:.1f} bohr")
print(f"projector energies: s {EPS_S:.1f}, p {EPS_P:.1f} hartree")
print(f"k step {DK:.1f}, k cutoff {K[-1]:.0f} 1/bohr")

# Selection rules of the angular coefficients
for l1 in range(3):
    for l2 in range(3):
        for l in range(5):
            size = np.abs(GAUNT[block(l1), block(l2), block(l)]).max()
            allowed = abs(l1-l2) <= l <= l1+l2 and (l1+l2+l) % 2 == 0
            assert (size > 1e-3) == allowed

# Full angular formula against real-space quadrature in a general direction
direction = np.array([1.0, 2.0, 2.0]) / 3
for R, tol in ((2.0, 1e-10), (4.5, 3e-6)):
    # At 4.5 bohr the orbital edge cuts the quadrature ball: lower accuracy.
    err = np.abs(overlap(2, R_ORB, R_PROJ, R*direction)
                 - direct_overlap(R*direction)).max()
    print(f"R={R:.1f} bohr: max error vs 3D quadrature, s,p,d: {err:.1e}")
    assert err < tol

ss6 = overlap(0, R_ORB, R_PROJ, [0, 0, 6.0])[0, 0]
assert abs(ss6 - two_centre_ss(6.0)) < 1e-11
print(f"s-s overlap at 6 bohr: {ss6:.5e}")

# Every radial function vanishes outside the summed radii
outside = max(np.abs(s_radial(a, R_ORB, b, R_PROJ, l,
                              np.array([7.0, 7.5, 9.0, 14.0]))).max()
              for a in range(3) for b in range(3)
              for l in range(abs(a-b), a+b+1, 2))
print(f"largest |S_l| at R>=7 bohr (numerical zero): {outside:.1e}")
assert outside < 1e-11

# Coincident centres and the linear small-distance limit
r, w = gauss(0, R_PROJ, 60)
on_site = overlap(2, R_ORB, R_PROJ, [0, 0, 0])
expected = np.zeros((9, 9))
for l in range(3):
    value = np.sum(w * r**2 * radial(l, R_ORB, r) * radial(l, R_PROJ, r))
    expected[block(l), block(l)] = value * np.eye(2*l + 1)
assert np.abs(on_site - expected).max() < 1e-10
slope = s_radial(1, R_ORB, 0, R_PROJ, 1, 1e-3)[0] / 1e-3
dchi = (-6*r/R_PROJ**2 * (1 - (r/R_PROJ)**2)**2 * norm_factor(0, R_PROJ))
slope_real = -4*pi/3 * np.sum(w * r**2 * radial(1, R_ORB, r) * dchi)
print(f"p-s slope S_1/R at R->0: {slope:.5f}, real space {slope_real:.5f} 1/bohr")
assert abs(slope / slope_real - 1) < 1e-5

# Uniform k sums: no spacing error below the band limit, large error well above
fine = s_radial(0, R_ORB, 0, R_PROJ, 0, 4.0)[0]
print(f"band limit of k step at R=4 bohr: {2*pi/(4+reach):.3f} 1/bohr")
k_errors = []
for stride in (5, 8):
    e = abs(s_radial(0, R_ORB, 0, R_PROJ, 0, 4.0, stride)[0] - fine)
    k_errors.append(e)
    print(f"  k step {stride*DK:.1f} 1/bohr: error of s-s S_0 = {e:.1e}")
assert k_errors[0] < 1e-10 and k_errors[1] > 1e-3

# Table for the p-p pair and its interpolation
Rtab = np.arange(0, 8.0)
S0tab = s_radial(1, R_ORB, 1, R_PROJ, 0, Rtab)
S2tab = s_radial(1, R_ORB, 1, R_PROJ, 2, Rtab)
print("p-p table: R (bohr), S_0, S_2")
for R, a, b in zip(Rtab, S0tab, S2tab):
    print(f"  {R:.0f}  {a + 0.0:10.6f}  {b + 0.0:10.6f}")
probe = np.linspace(0, reach, 238)
truth = s_radial(1, R_ORB, 1, R_PROJ, 2, probe)
spline_errors = []
for n in (35, 70):
    grid = np.linspace(0, reach, n + 1)
    spline = CubicSpline(grid, s_radial(1, R_ORB, 1, R_PROJ, 2, grid))
    spline_errors.append(np.abs(spline(probe) - truth).max())
    print(f"spline step {reach/n:.1f} bohr: max sampled error of S_2 = {spline_errors[-1]:.1e}")
assert spline_errors[1] < 1e-4
assert spline_errors[0] / spline_errors[1] > 8

# Cartesian p-p matrix in a tilted direction
S0, S2 = S0tab[3], S2tab[3]
order = [3, 1, 2]                  # x, y, z
pp = overlap(1, R_ORB, R_PROJ, 3*direction)[np.ix_(order, order)]
closed = (np.eye(3)*S0 + (3*np.outer(direction, direction) - np.eye(3))*S2)/(4*pi)
assert np.abs(pp - closed).max() < 1e-11
sigma, pi_value = (S0 + 2*S2)/(4*pi), (S0 - S2)/(4*pi)
along_z = overlap(1, R_ORB, R_PROJ, [0, 0, 3.0])
assert abs(along_z[2, 2] - sigma) < 1e-11
assert abs(along_z[3, 3] - pi_value) < 1e-11
print(f"p-p at 3 bohr: sigma {sigma:.6f}, pi {pi_value:.6f}")
print("p-p matrix (rows x,y,z), R along (1,2,2)/3:")
for row in pp:
    print("  " + "  ".join(f"{x:9.6f}" for x in row))

# Nonlocal matrix between orbitals at 0 and d, projectors on given centres
ENERGIES = np.array([EPS_S, EPS_P, EPS_P, EPS_P])


def nonlocal_block(d, centres):
    total = np.zeros((4, 4))
    for c in centres:
        left = overlap(1, R_ORB, R_PROJ, [0, 0, c])
        right = overlap(1, R_ORB, R_PROJ, [0, 0, c - d])
        total += (left * ENERGIES) @ right.T
    return total


v12 = nonlocal_block(12.0, [6.0])[0, 0]
s12 = abs(overlap(0, R_ORB, R_ORB, [0, 0, 12.0])[0, 0])
print(f"orbitals 12 bohr apart, projectors midway: V_ss = {v12:.3e} hartree")
print(f"  their direct s-s overlap (numerical zero): {s12:.1e}")
assert v12 > 1e-10 and s12 < 1e-11

print(f"overlap limit {2*R_ORB:.0f} bohr, nonlocal limit {2*reach:.0f} bohr")
print(f"  ratio of sphere volumes (reach/orbital)^3: {(reach/R_ORB)**3:.3f}")
print("chain: spacing, last overlap, last nonlocal distance (bohr)")
extended = []
for spacing in (3.0, 4.0, 6.0):
    last_s = last_v = 0.0
    for n in range(1, 6):
        d = n * spacing
        centres = spacing * np.arange(-3, n + 4)
        has_s = np.abs(overlap(1, R_ORB, R_ORB, [0, 0, d])).max() > 1e-11
        has_v = np.abs(nonlocal_block(d, centres)).max() > 1e-11
        shared = any(abs(c) < reach and abs(c - d) < reach for c in centres)
        assert has_s == (d < 2*R_ORB)
        assert has_v == shared
        assert not has_v or d < 2*reach
        last_s = d if has_s else last_s
        last_v = d if has_v else last_v
    extended.append(last_v > last_s)
    print(f"  {spacing:.0f}  {last_s:.0f}  {last_v:.0f}")
assert extended == [True, False, True]

# Approach to the bound: one s projector midway, gap = reach - R
reduced = R_ORB * R_PROJ / reach
edge = (norm_factor(0, R_ORB) * (2/R_ORB)**3
        * norm_factor(0, R_PROJ) * (2/R_PROJ)**3)
coefficient = edge/(4*pi) * 2*pi*reduced * factorial(3)**2/factorial(8)
print(f"contact coefficient: {coefficient:.4e} bohr^-8")
print("gap (bohr), distance (bohr), s-s overlap, ratio to law, V (hartree)")
ratios = []
for gap in (1.0, 0.1, 0.01):
    s = two_centre_ss(reach - gap)
    ratios.append(s / (coefficient * gap**8))
    print(f"  {gap:.2f}  {2*(reach-gap):.2f}  {s:.3e}  {ratios[-1]:.4f}"
          f"  {EPS_S*s*s:.2e}")
    assert s > 0
assert abs(ratios[2] - 1) < 0.02
assert abs(ratios[2] - 1) < 0.2 * abs(ratios[1] - 1)

print("all tests passed")
```

It prints:

```
orbital radius 5.0 bohr, projector radius 2.0 bohr
projector energies: s 2.0, p -1.0 hartree
k step 0.1, k cutoff 80 1/bohr
R=2.0 bohr: max error vs 3D quadrature, s,p,d: 5.6e-15
R=4.5 bohr: max error vs 3D quadrature, s,p,d: 2.0e-11
s-s overlap at 6 bohr: 2.89440e-05
largest |S_l| at R>=7 bohr (numerical zero): 2.7e-15
p-s slope S_1/R at R->0: 2.70550, real space 2.70550 1/bohr
band limit of k step at R=4 bohr: 0.571 1/bohr
  k step 0.5 1/bohr: error of s-s S_0 = 2.2e-16
  k step 0.8 1/bohr: error of s-s S_0 = 5.8e-01
p-p table: R (bohr), S_0, S_2
  0    3.639246    0.000000
  1    2.947978   -0.269235
  2    1.348379   -0.810783
  3   -0.040448   -1.028517
  4   -0.360895   -0.599571
  5   -0.086256   -0.103985
  6   -0.001323   -0.001409
  7    0.000000    0.000000
spline step 0.2 bohr: max sampled error of S_2 = 2.6e-05
spline step 0.1 bohr: max sampled error of S_2 = 1.6e-06
p-p at 3 bohr: sigma -0.166912, pi 0.078628
p-p matrix (rows x,y,z), R along (1,2,2)/3:
   0.051346  -0.054564  -0.054564
  -0.054564  -0.030501  -0.109129
  -0.054564  -0.109129  -0.030501
orbitals 12 bohr apart, projectors midway: V_ss = 9.586e-09 hartree
  their direct s-s overlap (numerical zero): 5.0e-17
overlap limit 10 bohr, nonlocal limit 14 bohr
  ratio of sphere volumes (reach/orbital)^3: 2.744
chain: spacing, last overlap, last nonlocal distance (bohr)
  3  9  12
  4  8  8
  6  6  12
contact coefficient: 5.6778e-05 bohr^-8
gap (bohr), distance (bohr), s-s overlap, ratio to law, V (hartree)
  1.00  12.00  2.894e-05  0.5098  1.68e-09
  0.10  13.80  5.327e-13  0.9381  5.67e-25
  0.01  13.98  5.642e-21  0.9937  6.37e-41
all tests passed
```
